# Newman's superposition model and the trigonally distorted octahedron: a program that tests the result

```python
"""Superposition model for the zero-field Hamiltonian of a spin S = 5/2.

Result under test: if H is a sum of axially symmetric one-ligand terms, then
    b_k^0 = sum_L bbar_k * P_k(cos theta_L),
and for six equal ligands, with polar angle theta0 + delta from the trigonal
axis and cos(theta0)^2 = 1/3,
    b_2^0 = 3*bbar_2*(sin(delta)^2 - sqrt(2)*sin(2*delta)),
which is zero at delta = 0 and has slope -6*sqrt(2)*bbar_2 there.

Symbols: H = sum f_k b_k^q O_k^q, f_2 = 1/3, f_4 = 1/60 (Stevens operators);
bbar_k = intrinsic parameter of one ligand; n = unit vector to a ligand.
Energies are divided by h and given in GHz; angles are in radians internally.
"""
import numpy as np
from scipy import constants
from scipy.linalg import expm
from scipy.special import eval_legendre
from scipy.spatial.transform import Rotation

SPIN = 2.5
X = SPIN * (SPIN + 1)
m = np.arange(SPIN, -SPIN - 1, -1)
DIM = len(m)
ONE = np.eye(DIM)
S_plus = np.diag(np.sqrt(X - m[1:] * (m[1:] + 1)), 1)
Sx = ((S_plus + S_plus.T) / 2).astype(complex)
Sy = (S_plus - S_plus.T) / 2j
Sz = np.diag(m).astype(complex)


def spin_along(n):
    return n[0] * Sx + n[1] * Sy + n[2] * Sz


def stevens_axial(k, s):
    """Axial Stevens operator of rank 2 or 4 built from a spin component s."""
    s2 = s @ s
    if k == 2:
        return 3 * s2 - X * ONE
    return 35 * s2 @ s2 - (30 * X - 25) * s2 + (3 * X**2 - 6 * X) * ONE


def overlap(a, b):
    return np.trace(a.conj().T @ b).real


O20, O40 = stevens_axial(2, Sz), stevens_axial(4, Sz)
RANK2 = [O20, (Sx @ Sz + Sz @ Sx) / 2, (Sy @ Sz + Sz @ Sy) / 2,
         Sx @ Sx - Sy @ Sy, Sx @ Sy + Sy @ Sx]


def rank2_parameters(h):
    """b_2^q for q = 0, 1, -1, 2, -2 by trace projection."""
    return np.array([3 * overlap(o, h) / overlap(o, o) for o in RANK2])


def b20_of(h):
    return rank2_parameters(h)[0]


def ligand_sum(directions, b2_list, b4):
    h = np.zeros((DIM, DIM), complex)
    for n, b2 in zip(directions, b2_list):
        s = spin_along(n)
        h += b2 / 3 * stevens_axial(2, s) + b4 / 60 * stevens_axial(4, s)
    return h


def unit_vector(theta, phi):
    return np.array([np.sin(theta) * np.cos(phi),
                     np.sin(theta) * np.sin(phi), np.cos(theta)])


theta0 = np.arccos(1 / np.sqrt(3))


def trigonal(delta):
    """Upper triangle of ligands followed by the inverted lower triangle."""
    top = [unit_vector(theta0 + delta, 2 * np.pi * j / 3) for j in range(3)]
    return np.array(top + [-n for n in top])


# Model parameters in GHz
bbar2, bbar4, c_pair = -6.0, 0.03, 0.5

# Pair symmetry: average a random Hermitian matrix over the symmetry group
rng = np.random.default_rng(4)
a = rng.normal(size=(DIM, DIM)) + 1j * rng.normal(size=(DIM, DIM))
a = a + a.conj().T
avg = np.zeros_like(a)
for phi in 2 * np.pi * np.arange(12) / 12:
    u = expm(-1j * phi * Sz)
    avg += u @ a @ u.conj().T / 12
odd_before = abs(overlap(Sz, avg))
mirror = expm(-1j * np.pi * Sx)   # spin part of the mirror plane yz
avg = (avg + mirror @ avg @ mirror.conj().T) / 2
rest = avg.copy()
for o in (ONE, O20, O40):
    rest = rest - overlap(o, avg) / overlap(o, o) * o
pair_residual = np.linalg.norm(rest)
assert odd_before > 1e-3          # rotations alone leave odd terms
assert np.linalg.norm(avg) > 0.1 and pair_residual < 1e-11

# Rotation of one axial term to common axes
for theta in (0.3, 0.9, 1.4, 2.2):
    for k, o in ((2, O20), (4, O40)):
        turned = stevens_axial(k, spin_along(unit_vector(theta, 0.7)))
        ratio = overlap(o, turned) / overlap(o, o)
        assert abs(ratio - eval_legendre(k, np.cos(theta))) < 1e-11
th, ph = 0.8, 0.5
K2 = np.array([(3 * np.cos(th)**2 - 1) / 2,
               3 * np.sin(2 * th) * np.cos(ph), 3 * np.sin(2 * th) * np.sin(ph),
               1.5 * np.sin(th)**2 * np.cos(2 * ph),
               1.5 * np.sin(th)**2 * np.sin(2 * ph)])
single = ligand_sum([unit_vector(th, ph)], [bbar2], bbar4)
assert np.allclose(rank2_parameters(single), bbar2 * K2, atol=1e-11)

# Regular octahedron, in trigonal axes and in a general orientation
octa = trigonal(0.0)
dots = octa @ octa.T
assert np.allclose(np.sort(dots, axis=1), [-1, 0, 0, 0, 0, 1], atol=1e-12)
turn = Rotation.from_euler("zyz", [0.4, 1.1, 2.3]).as_matrix()
largest_b2q = 0.0
for dirs in (octa, octa @ turn.T):
    h = ligand_sum(dirs, [bbar2] * 6, bbar4)
    largest_b2q = max(largest_b2q, np.max(np.abs(rank2_parameters(h))))
assert largest_b2q < 1e-11
cubic = np.linalg.eigvalsh(ligand_sum(octa, [bbar2] * 6, bbar4))
gaps = np.diff(cubic)
assert np.sum(gaps > 1e-9) == 1
cubic_gap = gaps.max()
assert abs(cubic_gap - 21 * abs(bbar4)) < 1e-10
lower_degeneracy = int(np.argmax(gaps)) + 1
assert lower_degeneracy in (2, 4)


# Trigonal distortion: matrix result against the closed law
def b20_matrix(delta):
    return b20_of(ligand_sum(trigonal(delta), [bbar2] * 6, bbar4))


def b20_law(delta):
    return 3 * bbar2 * (np.sin(delta)**2 - np.sqrt(2) * np.sin(2 * delta))


for delta in (-0.5, -0.1, 0.02, 0.3, 0.6):
    params = rank2_parameters(ligand_sum(trigonal(delta), [bbar2] * 6, bbar4))
    assert abs(params[0] - b20_law(delta)) < 1e-11
    assert np.max(np.abs(params[1:])) < 1e-11
step = 1e-3
slope = (b20_matrix(step) - b20_matrix(-step)) / (2 * step)
half_curv = (b20_matrix(step) + b20_matrix(-step)
             - 2 * b20_matrix(0.0)) / (2 * step**2)
# central differences carry relative errors of order step**2
assert abs(slope + 6 * np.sqrt(2) * bbar2) < 1e-3
assert abs(half_curv - 3 * bbar2) < 1e-3

# Unequal lengths represented by unequal intrinsic parameters
two_triangles = b20_of(ligand_sum(octa, [-7.0] * 3 + [-5.0] * 3, bbar4))
assert abs(two_triangles) < 1e-11
fourfold = np.array([[0, 0, 1], [0, 0, -1], [1, 0, 0],
                     [-1, 0, 0], [0, 1, 0], [0, -1, 0]], float)
b_ax, b_eq = -5.0, -6.0
tetragonal = b20_of(ligand_sum(fourfold, [b_ax] * 2 + [b_eq] * 4, bbar4))
assert abs(tetragonal - 2 * (b_ax - b_eq)) < 1e-11


# A two-ligand term breaks additivity
def with_pair_term(dirs):
    h = ligand_sum(dirs, [bbar2] * len(dirs), bbar4)
    for i, n in enumerate(dirs):
        for j, p in enumerate(dirs):
            if i != j:
                s, t, w = spin_along(n), spin_along(p), n @ p
                h += c_pair * w * ((s @ t + t @ s) / 2 - w * X / 3 * ONE)
    return h


pair_zero = b20_of(with_pair_term(octa))
pair_slope = (b20_of(with_pair_term(trigonal(step)))
              - b20_of(with_pair_term(trigonal(-step)))) / (2 * step)
effective_bbar2 = -pair_slope / (6 * np.sqrt(2))
one_ligand = b20_of(with_pair_term(np.array([[0.0, 0.0, 1.0]])))
assert abs(pair_zero) < 1e-11
assert abs(one_ligand - bbar2) < 1e-11
assert abs(effective_bbar2 - (bbar2 + 3 * c_pair)) < 1e-3

# Worked example: Kramers doublets at a distortion of two degrees
delta_ex = np.radians(2.0)
b20_ex = b20_matrix(delta_ex)
linear_ex = slope * delta_ex
levels2 = np.linalg.eigvalsh(ligand_sum(trigonal(delta_ex), [bbar2] * 6, 0.0))
levels24 = np.linalg.eigvalsh(ligand_sum(trigonal(delta_ex), [bbar2] * 6, bbar4))
for e in (levels2, levels24):
    assert np.allclose(e[::2], e[1::2], atol=1e-10)
assert b20_ex > 0
assert np.allclose(np.diff(levels2[::2]), [2 * b20_ex, 4 * b20_ex], atol=1e-10)
b40_ex = 60 * overlap(O40, ligand_sum(trigonal(delta_ex), [bbar2] * 6, bbar4)) \
    / overlap(O40, O40)
assert abs(b40_ex - 6 * bbar4 * eval_legendre(4, np.cos(theta0 + delta_ex))) < 1e-10
to_cm = 1e9 / (100 * constants.c)
to_hartree = constants.h * 1e9 / constants.physical_constants["Hartree energy"][0]

print(f"spin S = {SPIN}")
print(f"intrinsic bbar2/h = {bbar2:.3f} GHz, bbar4/h = {bbar4:.3f} GHz")
print(f"regular trigonal angle theta0 = {np.degrees(theta0):.4f} deg")
print(f"pair symmetry: norm outside 1, O20, O40 = {pair_residual:.1e}")
print(f"octahedron: largest |b2q|/h, two orientations = {largest_b2q:.1e} GHz")
print(f"octahedron: quartet-doublet gap/h = {cubic_gap:.4f} GHz")
print(f"octahedron: degeneracy of lower level = {lower_degeneracy}")
print(f"slope of b20/h at delta=0 = {slope:.3f} GHz/rad")
print(f"slope of b20/h at delta=0 = {slope * np.pi / 180:.4f} GHz/deg")
print(f"coefficient of delta^2 in b20/h = {half_curv:.3f} GHz/rad^2")
print("delta (deg), b20/h from matrix (GHz), linear law (GHz):")
for d in (-4, -2, -1, 0, 1, 2, 4):
    r = np.radians(d)
    print(f"  {d:+d}  {b20_matrix(r) + 0.0:+.4f}  {slope * r + 0.0:+.4f}")
print(f"delta=2 deg: theta = {np.degrees(theta0 + delta_ex):.4f} deg")
print(f"delta=2 deg: b20/h = {b20_ex:.4f} GHz")
print(f"delta=2 deg: b20/(hc) = {b20_ex * to_cm:.5f} cm^-1")
print(f"delta=2 deg: b20 = {b20_ex * to_hartree:.4e} hartree")
print(f"delta=2 deg: linear law too large by {100 * (linear_ex / b20_ex - 1):.2f} %")
print(f"delta=2 deg: b40/h = {b40_ex:.5f} GHz")
print("doublets/h, rank 2 only (GHz):", " ".join(f"{e:.4f}" for e in levels2[::2]))
print("doublets/h, ranks 2 and 4 (GHz):", " ".join(f"{e:.4f}" for e in levels24[::2]))
print(f"triangles with bbar2/h = -7 and -5 GHz: |b20|/h = {abs(two_triangles):.1e} GHz")
print(f"tetragonal: bbar2/h axial {b_ax:.1f}, equatorial {b_eq:.1f} GHz")
print(f"tetragonal: b20/h = {tetragonal:.4f} GHz")
print(f"two-ligand coefficient c/h = {c_pair:.3f} GHz")
print(f"with c: octahedral |b20|/h = {abs(pair_zero):.1e} GHz")
print(f"with c: slope of b20/h = {pair_slope:.3f} GHz/rad")
print(f"with c: bbar2/h inferred from slope = {effective_bbar2:.3f} GHz")
print(f"with c: b20/h of a single ligand = {one_ligand:.3f} GHz")
print("tests ok")
```

Output:

```
spin S = 2.5
intrinsic bbar2/h = -6.000 GHz, bbar4/h = 0.030 GHz
regular trigonal angle theta0 = 54.7356 deg
pair symmetry: norm outside 1, O20, O40 = 2.6e-15
octahedron: largest |b2q|/h, two orientations = 3.4e-14 GHz
octahedron: quartet-doublet gap/h = 0.6300 GHz
octahedron: degeneracy of lower level = 2
slope of b20/h at delta=0 = 50.912 GHz/rad
slope of b20/h at delta=0 = 0.8886 GHz/deg
coefficient of delta^2 in b20/h = -18.000 GHz/rad^2
delta (deg), b20/h from matrix (GHz), linear law (GHz):
  -4  -3.6304  -3.5543
  -2  -1.7976  -1.7772
  -1  -0.8939  -0.8886
  +0  -0.0000  +0.0000
  +1  +0.8829  +0.8886
  +2  +1.7538  +1.7772
  +4  +3.4552  +3.5543
delta=2 deg: theta = 56.7356 deg
delta=2 deg: b20/h = 1.7538 GHz
delta=2 deg: b20/(hc) = 0.05850 cm^-1
delta=2 deg: b20 = 2.6655e-07 hartree
delta=2 deg: linear law too large by 1.33 %
delta=2 deg: b40/h = -0.06430 GHz
doublets/h, rank 2 only (GHz): -4.6768 -1.1692 5.8460
doublets/h, ranks 2 and 4 (GHz): -4.8150 -0.9763 5.7913
triangles with bbar2/h = -7 and -5 GHz: |b20|/h = 1.4e-15 GHz
tetragonal: bbar2/h axial -5.0, equatorial -6.0 GHz
tetragonal: b20/h = 2.0000 GHz
two-ligand coefficient c/h = 0.500 GHz
with c: octahedral |b20|/h = 7.3e-16 GHz
with c: slope of b20/h = 38.184 GHz/rad
with c: bbar2/h inferred from slope = -4.500 GHz
with c: b20/h of a single ligand = -6.000 GHz
tests ok
```
